**Sensitivity of s–p and d–p transitions to the fine-structure constant**

The program computes $q=d\omega/dx$ at $x=0$, where $x=(\alpha/\alpha_0)^2-1$ and $\omega$ is a transition energy, for Ca⁺, Sr⁺ and Ba⁺. The core is self-consistent at each $\alpha$ in a Dirac–Kohn–Sham model with local exchange, and valence levels are eigenvalues in the core potential. It asserts that hydrogen-like derivatives agree with the Sommerfeld energy within 0.3%, a tolerance that covers the finite nucleus. For Ba⁺ it asserts that the direct and indirect finite differences match their integral formulas and add up to the full derivative within $3\times10^{-5}$ hartree. Further assertions cover the $h^2$ error law, a finer radial grid, a doubled nuclear radius and the signs of $q$. The output gives about $+1600$ cm⁻¹ for 6s₁/₂–6p₁/₂ and $-5400$ cm⁻¹ for 5d₃/₂–6p₁/₂ in Ba⁺. It also shows that the core response raises the 5d levels by more than the direct effect lowers them. The model places 5d below 6s in Ba⁺ and 3d below 4s in Ca⁺, contrary to the real ions, and it makes the 6p and 5d fine-structure splittings of Ba⁺ much too large. All its $q$ values, s–p as well as d–p, therefore indicate only sign and rough size. The printed $K=2q/\omega$ uses the model's own $\omega$ and is not a prediction for the measured lines.

## Numerical check

```python
# Result under test: q = d(omega)/dx at x = 0, x = (alpha/alpha0)^2 - 1,
# is positive for s -> p1/2 and negative for d3/2 -> p1/2 in Ca+, Sr+, Ba+.
# Each level derivative splits into a direct part, -int (E-V) Q^2 dr, and
# an indirect part, int (P^2+Q^2) dV/dx dr, caused by the changing core.
# P, Q: large and small radial components; E: level energy; V: potential;
# kappa: Dirac angular quantum number; lam = alpha^2. Hartree atomic units.
# Model: Dirac-Kohn-Sham closed core, local exchange, Gaussian nucleus;
# valence levels are eigenvalues in the potential of the core.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import erf

LAM0 = const.fine_structure**2
BOHR_FM = const.physical_constants['Bohr radius'][0] * 1e15
TO_CM = const.physical_constants[
    'hartree-inverse meter relationship'][0] / 100
KAPPAS = (-1, 1, -2, 2, -3)
LEVELS = {'s1/2': -1, 'p1/2': 1, 'p3/2': -2, 'd3/2': 2, 'd5/2': -3}


class Grid:
    """Spline basis on exponentially spaced intervals, Gauss quadrature."""

    def __init__(self, intervals, rmax=40.0, scale=5e-5, degree=7):
        t = np.linspace(0, np.log(1 + rmax / scale), intervals + 1)
        self.breaks = scale * np.expm1(t)
        self.breaks[0], self.breaks[-1] = 0.0, rmax
        knots = np.r_[[0.0] * degree, self.breaks, [rmax] * degree]
        node, weight = np.polynomial.legendre.leggauss(12)
        half = np.diff(self.breaks)[:, None] / 2
        mid = (self.breaks[1:] + self.breaks[:-1])[:, None] / 2
        self.r = (mid + half * node).ravel()
        self.w = (half * weight).ravel()
        spline = BSpline(knots, np.eye(intervals + degree), degree)
        value, slope = spline(self.r), spline.derivative()(self.r)
        self.B = value[:, 1:-1].copy()
        self.S = self.matrix(self.B, np.ones_like(self.r))
        self.D, self.T = {}, {}
        for k in KAPPAS:
            self.D[k] = slope[:, 1:-1] + k * self.B / self.r[:, None]
            self.T[k] = self.matrix(self.D[k], 0.5 * np.ones_like(self.r))
        self.pois_B = value[:, 1:].copy()
        self.pois_K = self.matrix(slope[:, 1:], np.ones_like(self.r))

    def matrix(self, functions, f):
        return (functions * (self.w * f)[:, None]).T @ functions

    def integral(self, f):
        return float(np.sum(self.w * f))

    def hartree(self, rho):
        """Potential of a radial density rho (already times 4 pi r^2)."""
        charge = self.integral(rho)
        rhs = self.pois_B.T @ (self.w * rho / self.r)
        rhs -= self.pois_K[:, -1] * charge
        inner = np.linalg.solve(self.pois_K[:-1, :-1], rhs[:-1])
        return self.pois_B @ np.r_[inner, charge] / self.r


class Ion:
    """Closed core: ns, np_, nd are the numbers of filled s, p, d shells."""

    def __init__(self, name, Z, mass_number, ns, np_, nd):
        self.name, self.Z = name, Z
        # smooth empirical estimate of the rms charge radius, in fm
        self.rms = (0.836 * mass_number**(1 / 3) + 0.570) / BOHR_FM
        self.filled = {-1: ns, 1: np_, -2: np_, 2: nd, -3: nd}
        self.shell = {'s': ns + 1, 'p': np_ + 2, 'd': nd + 3}

    def nuclear(self, r):
        return -self.Z * erf(np.sqrt(1.5) * r / self.rms) / r


def solve_radial(grid, kappa, lam, V, Z, count):
    """Lowest bound states, by inversion about an energy below 1s."""
    B, D, S, T = grid.B, grid.D[kappa], grid.S, grid.T[kappa]
    size = B.shape[1]
    Vm = grid.matrix(B, V)
    if lam == 0:
        A, M = T + Vm, S
    else:
        W = grid.matrix(D, V)
        zero = np.zeros_like(S)
        A = np.block([[Vm, T], [T, lam / 4 * W - T]])
        M = np.block([[S, zero], [zero, lam / 2 * T]])
    shift = -float(Z)**2
    L = np.linalg.cholesky(M)
    X = np.linalg.solve(A - shift * M, L)
    K = L.T @ X
    n = len(K)
    mu, y = eigh((K + K.T) / 2, subset_by_index=[n - count, n - 1])
    mu, y = mu[::-1], y[:, ::-1]
    vec = (X @ y) / mu
    P = (B @ vec[:size]).T
    if lam == 0:
        Q = np.zeros_like(P)
    else:
        Q = np.sqrt(lam) / 2 * (D @ vec[size:]).T
    return shift + 1 / mu, P, Q


def core_scf(grid, ion, lam, start=None):
    """Self-consistent core; returns r*V_electrons and shell densities."""
    r, vnuc = grid.r, ion.nuclear(grid.r)
    electrons = sum(2 * abs(k) * m for k, m in ion.filled.items())
    u = electrons * r / (r + 0.3) if start is None else start.copy()
    inputs, residuals = [], []
    for _ in range(100):
        rho = {}
        for k, m in ion.filled.items():
            if m:
                _, P, Q = solve_radial(grid, k, lam, vnuc + u / r, ion.Z, m)
                rho[k] = 2 * abs(k) * np.sum(P**2 + Q**2, axis=0)
        total = sum(rho.values())
        density = total / (4 * np.pi * r**2)
        vx = -np.cbrt(3 * density / np.pi)
        res = r * (grid.hartree(total) + vx) - u
        if np.max(np.abs(res) / (1 + r)) < 1e-8:
            return u, rho
        inputs, residuals = (inputs + [u])[-6:], (residuals + [res])[-6:]
        new = u + 0.5 * res
        if len(inputs) > 1:
            dF = np.array([res - f for f in residuals[:-1]]).T
            dX = np.array([u - g for g in inputs[:-1]]).T
            coef = np.linalg.lstsq(dF, res, rcond=1e-12)[0]
            new = new - (dX + 0.5 * dF) @ coef
        u = new
    raise AssertionError('core self-consistency not reached')


def valence(grid, ion, lam, u):
    V, out = ion.nuclear(grid.r) + u / grid.r, {}
    for label, k in LEVELS.items():
        m = ion.filled[k]
        E, P, Q = solve_radial(grid, k, lam, V, ion.Z, m + 1)
        out[label] = (float(E[m]), P[m], Q[m])
    return out


def slope_of(plus, minus, h):
    return {a: (plus[a][0] - minus[a][0]) / (2 * h) for a in LEVELS}


def total_slopes(grid, ion, h, start):
    up = core_scf(grid, ion, LAM0 * (1 + h), start)
    down = core_scf(grid, ion, LAM0 * (1 - h), start)
    q = slope_of(valence(grid, ion, LAM0 * (1 + h), up[0]),
                 valence(grid, ion, LAM0 * (1 - h), down[0]), h)
    return q, up, down


grid = Grid(60)
r = grid.r
barium = Ion('Ba+', 56, 138, 5, 4, 2)

# Hydrogen-like check: matrix solver against the Sommerfeld energy.
# The tolerance covers the finite nucleus, absent from the formula.
def sommerfeld(x, Z, n, kappa):
    lam = mp.mpf(LAM0) * (1 + x)
    root = mp.sqrt(kappa**2 - lam * Z**2)
    ratio = lam * Z**2 / (n - abs(kappa) + root)**2
    return (1 / mp.sqrt(1 + ratio) - 1) / lam

worst_h = 0.0
for n, k in ((1, -1), (2, -1), (2, 1), (2, -2), (3, 2), (3, -3)):
    l = k if k > 0 else -k - 1
    e = [solve_radial(grid, k, LAM0 * (1 + x), barium.nuclear(r),
                      56, n - l)[0][-1] for x in (0.01, -0.01)]
    exact = float(mp.diff(lambda x: sommerfeld(x, 56, n, k), 0))
    worst_h = max(worst_h, abs((e[0] - e[1]) / 0.02 / exact - 1))
assert worst_h < 3e-3, worst_h

# Ba+: reference state and the Poisson check at the nucleus.
u0, rho0 = core_scf(grid, barium, LAM0)
ref = valence(grid, barium, LAM0, u0)
V0 = barium.nuclear(r) + u0 / r
core0 = sum(rho0.values())
centre = grid.integral(core0 / r)
assert abs(grid.hartree(core0)[0] / centre - 1) < 1e-6

# Full derivatives for three steps; the error must fall as h^2.
H = 0.1
runs = {h: total_slopes(grid, barium, h, u0) for h in (0.4, 0.2, H)}
q_level, up, down = runs[H]
q_sp = {h: runs[h][0]['p1/2'] - runs[h][0]['s1/2'] for h in runs}
order_ratio = (q_sp[0.4] - q_sp[0.2]) / (q_sp[0.2] - q_sp[H])
assert 3.4 < order_ratio < 4.8, order_ratio

# Direct and indirect parts by finite differences.
direct = slope_of(valence(grid, barium, LAM0 * (1 + H), u0),
                  valence(grid, barium, LAM0 * (1 - H), u0), H)
indirect = slope_of(valence(grid, barium, LAM0, up[0]),
                    valence(grid, barium, LAM0, down[0]), H)

# The same parts from integrals; tolerance allows for the O(h^2) error.
TOL = 3e-5
cut = grid.breaks[np.argmin(np.abs(grid.breaks - 0.1))]
n0 = core0 / (4 * np.pi * r**2) + 1e-60
dvx = -np.cbrt(3 / np.pi) / 3 * n0**(-2 / 3)
response = {}
for group, members in (('s', (-1,)), ('p', (1, -2)), ('d', (2, -3))):
    change = sum(up[1][k] - down[1][k] for k in members) / (2 * H)
    response[group] = (grid.hartree(change)
                       + dvx * change / (4 * np.pi * r**2))
direct_int, near, shells = {}, {}, {}
for a, (E, P, Q) in ref.items():
    integrand = -(E - V0) * Q**2
    direct_int[a] = grid.integral(integrand)
    near[a] = grid.integral(integrand * (r < cut)) / direct_int[a]
    shells[a] = {g: grid.integral((P**2 + Q**2) * dv)
                 for g, dv in response.items()}
    assert abs(direct[a] - direct_int[a]) < TOL, a
    assert abs(indirect[a] - sum(shells[a].values())) < TOL, a
    assert abs(direct[a] + indirect[a] - q_level[a]) < TOL, a
    assert direct[a] < 0, a
for a in ('d3/2', 'd5/2'):
    assert indirect[a] > abs(direct[a]), a
assert q_level['s1/2'] < q_level['p1/2'] < q_level['d3/2']

# Transitions, with the p level as the upper state.
PAIRS = (('s1/2', 'p1/2'), ('s1/2', 'p3/2'), ('d3/2', 'p1/2'),
         ('d3/2', 'p3/2'), ('d5/2', 'p3/2'))
q_ba = {p: q_level[p[1]] - q_level[p[0]] for p in PAIRS}
omega = {p: ref[p[1]][0] - ref[p[0]][0] for p in PAIRS}
assert min(omega.values()) > 0
assert q_ba[PAIRS[0]] > 0 and q_ba[PAIRS[1]] > 0
assert q_ba[PAIRS[2]] < 0 and q_ba[PAIRS[4]] < 0

# Nonrelativistic limit with its own self-consistent core.
u_nr, _ = core_scf(grid, barium, 0.0, u0)
nr = valence(grid, barium, 0.0, u_nr)
full = {p: omega[p] - (nr[p[1]][0] - nr[p[0]][0]) for p in PAIRS}
for p in (PAIRS[0], PAIRS[2]):
    assert full[p] * q_ba[p] > 0, p
assert abs(nr['p1/2'][0] - nr['p3/2'][0]) < 1e-7
assert abs(nr['d3/2'][0] - nr['d5/2'][0]) < 1e-7

# Finer radial grid and doubled nuclear radius.
fine = Grid(80)
q_fine = total_slopes(fine, barium, H, np.interp(fine.r, r, u0))[0]
grid_change = max(abs(q_fine[a] - q_level[a]) for a in LEVELS)
assert grid_change < 5e-6, grid_change
wide = Ion('Ba+', 56, 138, 5, 4, 2)
wide.rms *= 2
q_wide = total_slopes(grid, wide, H, u0)[0]
size_change = (q_wide['p1/2'] - q_wide['s1/2']) / q_sp[H] - 1
assert abs(size_change) < 0.02, size_change

# Lighter ions of the same group.
lighter = {}
for ion in (Ion('Ca+', 20, 40, 3, 2, 0), Ion('Sr+', 38, 88, 4, 3, 1)):
    u_ion, _ = core_scf(grid, ion, LAM0)
    slopes = total_slopes(grid, ion, H, u_ion)[0]
    lighter[ion] = {p: slopes[p[1]] - slopes[p[0]] for p in PAIRS}
    assert lighter[ion][PAIRS[0]] > 0 > lighter[ion][PAIRS[2]], ion.name
sizes = [q[PAIRS[0]] for q in lighter.values()] + [q_ba[PAIRS[0]]]
assert sizes[0] < sizes[1] < sizes[2]


def name(ion, label):
    return f'{ion.shell[label[0]]}{label}'


print(f'alpha0 = {const.fine_structure:.9f}; main step h = {H}')
print(f'Ba: Z = 56, rms nuclear radius = {barium.rms:.3e} bohr')
print(f'Hydrogen-like Z=56: worst relative q error = {worst_h:.1e}')
print('Ba+ level energies, relativistic / nonrelativistic (hartree)')
for a in LEVELS:
    print(f' {name(barium, a)}: {ref[a][0]:.5f} / {nr[a][0]:.5f}')
print('Ba+ level derivatives: direct, indirect, full (hartree)')
for a in LEVELS:
    print(f' {name(barium, a)}: {direct[a]:+.5f}, {indirect[a]:+.5f},'
          f' {q_level[a]:+.5f}')
print(f'Direct part: integral (hartree), share inside {cut:.3f} bohr')
for a in LEVELS:
    print(f' {name(barium, a)}: {direct_int[a]:+.5f}, {near[a]:.3f}')
print('Indirect part from core s, p, d shells (hartree)')
for a in LEVELS:
    print(f' {name(barium, a)}: ' + ', '.join(
        f'{shells[a][g]:+.5f}' for g in 'spd'))
print('Ba+ 6s1/2-6p1/2: q for each step h (hartree)')
for h in (0.4, 0.2, H):
    print(f' h = {h}: {q_sp[h]:.7f}')
print(f'Ratio of successive changes = {order_ratio:.3f}')
print('Ba+ transitions: omega, q (hartree); K = 2q/omega')
for p in PAIRS:
    print(f' {name(barium, p[0])}-{name(barium, p[1])}: {omega[p]:.5f},'
          f' {q_ba[p]:+.5f}; {2 * q_ba[p] / omega[p]:+.3f}')
print('Ba+ omega(alpha0) - omega(alpha=0) (hartree)')
for p in (PAIRS[0], PAIRS[2]):
    print(f' {name(barium, p[0])}-{name(barium, p[1])}: {full[p]:+.5f}')
print('q converted to cm^-1')
for ion, values in list(lighter.items()) + [(barium, q_ba)]:
    for p in (PAIRS[0], PAIRS[2], PAIRS[4]):
        print(f' {ion.name} {name(ion, p[0])}-{name(ion, p[1])}:'
              f' {values[p] * TO_CM:+.0f}')
print(f'Finer grid: largest level-q change = {grid_change:.1e} hartree')
print(f'Doubled nuclear radius: relative s-p q change = {size_change:.1e}')
print('no test failed')
```

It prints:

```
alpha0 = 0.007297353; main step h = 0.1
Ba: Z = 56, rms nuclear radius = 9.241e-05 bohr
Hydrogen-like Z=56: worst relative q error = 2.0e-03
Ba+ level energies, relativistic / nonrelativistic (hartree)
 6s1/2: -0.42657 / -0.41040
 6p1/2: -0.31535 / -0.30566
 6p3/2: -0.30294 / -0.30566
 5d3/2: -0.44055 / -0.45392
 5d5/2: -0.43386 / -0.45392
Ba+ level derivatives: direct, indirect, full (hartree)
 6s1/2: -0.03054, +0.01239, -0.01814
 6p1/2: -0.02004, +0.00911, -0.01092
 6p3/2: -0.00576, +0.00847, +0.00271
 5d3/2: -0.01150, +0.02497, +0.01347
 5d5/2: -0.00443, +0.02416, +0.01973
Direct part: integral (hartree), share inside 0.111 bohr
 6s1/2: -0.03053, 0.954
 6p1/2: -0.02003, 0.945
 6p3/2: -0.00576, 0.875
 5d3/2: -0.01150, 0.764
 5d5/2: -0.00443, 0.216
Indirect part from core s, p, d shells (hartree)
 6s1/2: +0.00658, +0.00694, -0.00113
 6p1/2: +0.00478, +0.00514, -0.00081
 6p3/2: +0.00444, +0.00478, -0.00075
 5d3/2: +0.01323, +0.01374, -0.00200
 5d5/2: +0.01280, +0.01330, -0.00194
Ba+ 6s1/2-6p1/2: q for each step h (hartree)
 h = 0.4: 0.0072387
 h = 0.2: 0.0072260
 h = 0.1: 0.0072229
Ratio of successive changes = 4.007
Ba+ transitions: omega, q (hartree); K = 2q/omega
 6s1/2-6p1/2: 0.11122, +0.00722; +0.130
 6s1/2-6p3/2: 0.12363, +0.02086; +0.337
 5d3/2-6p1/2: 0.12521, -0.02439; -0.390
 5d3/2-6p3/2: 0.13761, -0.01076; -0.156
 5d5/2-6p3/2: 0.13092, -0.01702; -0.260
Ba+ omega(alpha0) - omega(alpha=0) (hartree)
 6s1/2-6p1/2: +0.00649
 5d3/2-6p1/2: -0.02305
q converted to cm^-1
 Ca+ 4s1/2-4p1/2: +250
 Ca+ 3d3/2-4p1/2: -1040
 Ca+ 3d5/2-4p3/2: -844
 Sr+ 5s1/2-5p1/2: +840
 Sr+ 4d3/2-5p1/2: -2698
 Sr+ 4d5/2-5p3/2: -1945
 Ba+ 6s1/2-6p1/2: +1585
 Ba+ 5d3/2-6p1/2: -5354
 Ba+ 5d5/2-6p3/2: -3735
Finer grid: largest level-q change = 1.6e-09 hartree
Doubled nuclear radius: relative s-p q change = -7.4e-03
no test failed
```
